\section*{Polar Catastrophe in LaAlO3 on SrTiO3: Critical Thickness and First Corrections}

\section{A half electron that arrives slowly}

In the capacitor model of LaAlO$_3$ on SrTiO$_3$, a film three unit cells thick transfers no electrons to the interface at zero temperature. A film of four cells transfers 0.07 electrons per in-plane cell, and one of twenty cells transfers 0.41. Yet the charge that would remove the internal field completely is 0.5 electrons per cell at every thickness. Two things need explaining: why transfer starts between three and four cells, and why it then grows so gradually.

The film grows along (001) on TiO$_2$-terminated SrTiO$_3$. Let $a$ be the in-plane lattice constant, $c$ the height of a film cell, $N$ the number of cells and $t=Nc$ the thickness. The $z$ axis points from the interface to the surface, and $e>0$. We assume formal ionic charges, an abrupt interface, a stoichiometric film, a bare surface and a uniform linear permittivity $\epsilon_r$. Lengths are in nm and energies in eV.

\section{Where the half comes from}

With ions La$^{3+}$, Al$^{3+}$ and O$^{2-}$, each LaO plane carries $+e$ per in-plane cell and each AlO$_2$ plane carries $-e$. The SrO and TiO$_2$ planes of the substrate are neutral. The film begins with LaO and ends with AlO$_2$, so it is neutral as a whole and there is no field outside it.

First leave out the dielectric response. Gauss's law says that the field jumps by $e/(\epsilon_0a^2)$ at each LaO plane and by the opposite amount at each AlO$_2$ plane. Going up from the substrate, the field is therefore $e/(\epsilon_0a^2)$ from LaO to AlO$_2$, and zero from AlO$_2$ to the next LaO. The planes are $c/2$ apart, so the field is present in half of each cell, and its average is
\begin{equation}
\bar E_{\rm bare}=\frac12\,\frac{e}{\epsilon_0a^2}.
\end{equation}
The field never changes sign, so the potential steps add up instead of cancelling. This is the polar catastrophe.

The same average follows from a polarization. A cell has a dipole of magnitude $e\,c/2$ in a volume $a^2c$, so
\begin{equation}
P_0=\frac{e\,c/2}{a^2c}=\frac{e}{2a^2}.
\label{P0}
\end{equation}
The dipole points from the negative plane down to the positive one, along $-z$. Half an electron per cell is thus a dipole density expressed as a surface charge; no ion carries half a charge.

A sum over point ions tests this without using charged sheets. For four cells with $a=0.3905$ nm and $c=0.375$ nm it gives an unscreened potential step of 88.99 V, against 89.00 V from $P_0t/\epsilon_0$. Adding $-e/2$ per cell at the interface and $+e/2$ at the surface reduces the step to 0.000 V at the printed precision.

\section{Screening and the critical thickness}

The ions and electron clouds respond with an induced polarization $p=\epsilon_0(\epsilon_r-1)E$ along $+z$. The displacement field is zero outside the film and its normal component is continuous where there is no free charge, so it is zero inside as well:
\begin{align}
0&=\epsilon_0E+p-P_0\\
 &=\epsilon_0E+\epsilon_0(\epsilon_r-1)E-P_0
 =\epsilon_0\epsilon_rE-P_0 .
\end{align}
Call the solution $F$:
\begin{equation}
F=\frac{P_0}{\epsilon_0\epsilon_r}=\frac{e}{2\epsilon_0\epsilon_ra^2}.
\end{equation}
It points toward the surface. The electrostatic potential falls in that direction, so the energy of an electron rises. The rise per cell is
\begin{equation}
\gamma=eFc=\frac{e^2c}{2\epsilon_0\epsilon_ra^2}.
\label{gamma}
\end{equation}

Let $\Delta$ be the energy from the LaAlO$_3$ valence edge to the SrTiO$_3$ conduction edge, both taken at the interface. If the two valence edges line up, $\Delta$ is the SrTiO$_3$ gap; if the film's edge lies lower, $\Delta$ is larger by the offset. At the surface the film's valence edge has risen by $\gamma N$. Electrons gain energy by moving from there to the SrTiO$_3$ conduction band once $\gamma N>\Delta$. Hence
\begin{equation}
N_c=\frac{\Delta}{\gamma}=\frac{2\epsilon_0\epsilon_ra^2\Delta}{e^2c},
\qquad t_c=N_cc=\frac{\Delta}{eF}.
\label{Nc}
\end{equation}

Now take $\epsilon_r=24$ and $\Delta=3.2$ eV:
\begin{align}
P_0&=\frac{1.602\times10^{-19}\ {\rm C}}{2(0.3905\times10^{-9}\ {\rm m})^2}
=0.525\ {\rm C/m^2},\\
F&=\frac{0.525\ {\rm C/m^2}}{24\,(8.854\times10^{-12}\ {\rm F/m})}
=2.47\times10^9\ {\rm V/m},\\
t_c&=\frac{3.2\ {\rm V}}{2.47\ {\rm V/nm}}\simeq1.29\ {\rm nm},
\qquad N_c=\frac{1.294}{0.375}=3.45 .
\end{align}
In engineering units, $P_0=52.5\ \mu$C/cm$^2$ and $F=24.7$ MV/cm. The energy rise is $\gamma=0.927$ eV per cell. Three cells leave a gap of $3.2-3(0.927)=0.42$ eV, and four cells overshoot the threshold by $0.51$ eV.

The half electron per area $a^2$, the permittivity and the threshold fix the length $t_c$. The count in cells also needs $c$. Bulk LaAlO$_3$ already has a smaller cell than SrTiO$_3$, about 0.379 nm, and a film stretched in its plane to match the substrate contracts a little further along $z$; hence $c<a$. With $c=a$ the count would be 3.31. Both values put the first conducting film at four cells.

\section{Charge transfer beyond the threshold}

Let $n$ electrons per in-plane cell move from the surface to the interface, and write $\sigma=en/a^2$. The interface gains $-\sigma$ and the surface $+\sigma$, which opposes the original field:
\begin{equation}
\epsilon_0E=P_0-p-\sigma .
\end{equation}
The energy per area contains the field energy, the elastic cost of the induced polarization and the cost of moving electrons across $\Delta$:
\begin{equation}
\frac{G}{A}=t\left[\frac{\epsilon_0E^2}{2}
+\frac{p^2}{2\epsilon_0(\epsilon_r-1)}\right]+\frac{\sigma\Delta}{e}.
\end{equation}
Since $\partial E/\partial p=-1/\epsilon_0$, setting the derivative with respect to $p$ to zero gives
\begin{equation}
-E+\frac{p}{\epsilon_0(\epsilon_r-1)}=0 ,
\end{equation}
which is the linear response used above. Inserting it gives $E=(P_0-\sigma)/(\epsilon_0\epsilon_r)$, and the bracket becomes $\epsilon_0\epsilon_rE^2/2$. Therefore
\begin{align}
\frac{G}{A}&=\frac{t(P_0-\sigma)^2}{2\epsilon_0\epsilon_r}+\frac{\sigma\Delta}{e},\\
\frac{\partial(G/A)}{\partial\sigma}&=-\frac{t(P_0-\sigma)}{\epsilon_0\epsilon_r}+\frac{\Delta}{e}.
\end{align}
At $\sigma=0$ the slope is $(\Delta-eFt)/e$. Below $t_c$ it is positive, and it increases with $\sigma$, so the minimum is at $\sigma=0$. Above $t_c$ the slope vanishes at
\begin{equation}
\sigma=P_0-\frac{\epsilon_0\epsilon_r\Delta}{et}
=P_0\left(1-\frac{t_c}{t}\right).
\end{equation}
Because $P_0=e/(2a^2)$, this is
\begin{equation}
n=\frac12\left(1-\frac{N_c}{N}\right),\qquad N\ge N_c .
\label{simple}
\end{equation}
Direct numerical minimization over $p$ and $n$, for each film from 1 to 12 cells, agrees with this law to within $10^{-5}$ electrons per cell.

The zero-slope condition also reads $eEt=\Delta$. Once transfer has begun, the total energy rise across the film stays pinned at $\Delta$, and the field falls as $1/t$. This explains the slow growth: electrons move only until the surface valence edge and the interface conduction edge are level, and a thick film needs just a small residual field to keep them so.

\section{Two limits of the transfer law}

\subsection{Thick films}

For $N\gg N_c$ the leading term of (\ref{simple}) is $1/2$, and the first correction is $-N_c/(2N)$. In this model there are no further terms. The correction is slow: at $N=20$ it is $-3.45/40=-0.086$, giving $n=0.414$. To come within 0.01 of one half would take $N=N_c/0.02\simeq170$ cells, if the film stayed ideal.

\subsection{Just above the threshold}

Put $N=N_c(1+x)$ with $0<x\ll1$. Then
\begin{equation}
n=\frac12\,\frac{x}{1+x}=\frac{x}{2}-\frac{x^2}{2}+O(x^3).
\label{near}
\end{equation}
The density starts from zero, without a jump. For four cells the unrounded $N_c$ gives $x=4/N_c-1=0.1588$. The leading term is 0.0794, the first correction is $-0.0126$, and their sum, 0.0668, is close to the full value 0.0685.

\section{First physical correction: filling the bands}

So far every electron has entered at the bottom of the conduction band and left a hole at the top of the valence band. Real carriers fill a range of states. For a parabolic band of mass $m$ in two dimensions, the number of states per cell, with two spins, is
\begin{equation}
2a^2\,\frac{2\pi k\,dk}{(2\pi)^2}=\frac{a^2}{\pi}\,k\,dk
=\frac{ma^2}{\pi\hbar^2}\,d\varepsilon ,
\end{equation}
since $\varepsilon=\hbar^2k^2/2m$ gives $k\,dk=m\,d\varepsilon/\hbar^2$. The density of states $g=ma^2/(\pi\hbar^2)$ is constant, so at zero temperature $n$ carriers fill the band to a height $n/g$. The next electron costs $\Delta+n/g_e+n/g_h$, where $g_e$ and $g_h$ belong to interface electrons and surface holes. It gains the energy rise that remains, $\gamma N(1-2n)$. With $B=1/g_e+1/g_h$, equilibrium requires
\begin{align}
\Delta+Bn&=\gamma N-2\gamma Nn,\\
n&=\frac{\gamma N-\Delta}{2\gamma N+B}.
\label{filled}
\end{align}
The numerator still vanishes at $N_c$. Band filling leaves the onset in place, because its cost vanishes with the density. It does change the slope. Using $\gamma N=\Delta(1+x)$ and $r=2\Delta/(2\Delta+B)$,
\begin{align}
n&=\frac{\Delta x}{2\Delta+B+2\Delta x}
=\frac{r}{2}\,\frac{x}{1+rx}\\
&=\frac{r\,x}{2}-\frac{r^2x^2}{2}+O(x^3).
\end{align}
For $B=0$, $r=1$ and (\ref{near}) returns.

With in-plane masses of 0.7 (electrons) and 1.0 (holes) electron masses, and $\pi\hbar^2/m_e=0.239$ eV\,nm$^2$,
\begin{equation}
B=\frac{0.239}{(0.3905)^2}\left(\frac1{0.7}+1\right)\simeq3.8\ {\rm eV},
\qquad r=\frac{6.4}{6.4+3.8}\simeq0.63 .
\end{equation}
For four cells (\ref{filled}) gives $0.5082/(7.416+3.813)=0.0453$ electrons per cell, about a third less than the 0.0685 of the simple law.

Equation (\ref{filled}) should not be pushed to thick films. At $n$ near 0.4 the electrons would fill their band to $0.4\times2.24\simeq0.9$ eV, where a single parabolic band is no longer credible.

\section{Temperature and confinement}

At temperature $T$, a constant density of states and Fermi occupation give $n=gk_BT\ln(1+e^{\mu/k_BT})$, with $\mu$ measured from the band edge into the band. Solving for $\mu$,
\begin{equation}
\mu=k_BT\ln\!\left(e^{n/(gk_BT)}-1\right).
\end{equation}
This replaces $n/g$ for each carrier. Below the threshold $n$ is tiny, so $\mu\simeq k_BT\ln[n/(gk_BT)]$ and the charge hardly alters the energy rise. With the remaining gap $D=\Delta-\gamma N$, the condition $D+\mu_e+\mu_h=0$ becomes
\begin{equation}
n\simeq k_BT\sqrt{g_eg_h}\;e^{-D/(2k_BT)} .
\end{equation}
For three cells at 300 K, $D=0.42$ eV and the full calculation gives $2.7\times10^9$ cm$^{-2}$. Four cells carry $3.0\times10^{13}$ cm$^{-2}$, ten thousand times more. Below the threshold $n$ falls by a factor of $e$ for every $2k_BT/\gamma\simeq0.06$ cells. This thermal blurring is far narrower than the distance from $N_c=3.45$ to the nearest whole number of cells.

Above the threshold, when $n/g\gg k_BT$, expanding the logarithm gives $\mu\simeq n/g-k_BTe^{-n/(gk_BT)}$. The cost is slightly lower than at zero temperature, and accordingly the four-cell density rises from 0.0453 to 0.0455.

Electrons at the interface also pay for confinement. If the SrTiO$_3$ side is a triangular well with a hard wall, field $F_s$ and mass $m_z$, its lowest level is
\begin{equation}
\varepsilon_1=2.338\left(\frac{\hbar^2e^2F_s^2}{2m_z}\right)^{1/3},
\end{equation}
where 2.338 is the magnitude of the first zero of the Airy function. For $m_z=7m_e$, a room-temperature substrate permittivity of 300 and the four-cell density, $F_s=0.18$ MV/cm and $\varepsilon_1=0.028$ eV. If only this level were occupied, adding it to $\Delta$ would lower $n$ by about $0.028/11.2=0.0025$, or some 5\%. But the second level lies only 0.021 eV higher, while a single subband would be filled to about 0.10 eV. Several subbands therefore share the electrons, and this saves more filling energy than confinement costs. With the same permittivity and zero-temperature filling, the levels of the triangular well give $n\simeq0.047$, and a well shaped self-consistently by the electrons' own charge gives about 0.049. The single-subband value of 0.0453 is thus somewhat low for these parameters. These figures count only the band that is heavy along $z$. Filling the self-consistent well at 300 K raises $n$ to about 0.052, and adding the two $xz$, $yz$ bands (light along $z$) at zero temperature raises it to about 0.050.

Close to the threshold only the lowest level is occupied. Since $F_s\propto n$, its cost $\varepsilon_1$ varies as $n^{2/3}$. It too vanishes at the onset, so $N_c$ stays put. But it vanishes more slowly than the linear terms, so at zero temperature the last approach to the threshold follows $n\propto x^{3/2}$. The two costs are equal when $0.22\,n^{2/3}=10.2\,n$ (in eV), which gives $n\simeq10^{-5}$ with the room-temperature permittivity of 300; the much larger low-temperature permittivity of SrTiO$_3$, of order $2\times10^4$, would push this down to about $2\times10^{-9}$. That range is far narrower than the thermal blurring and has no bearing on whole-cell films.

\section{Can the electrons cross the film?}

The threshold is an equilibrium statement, so electrons need a way from the surface to the interface. In a perfect film they can tunnel. At a distance $z$ from the surface, the tunnelling electron lies $u=eFz$ above the local valence edge. For a two-band barrier of gap $E_g$ and mass $m_t$, the decay constant is $\kappa=\sqrt{2m_tu(1-u/E_g)}/\hbar$, and the WKB exponent is
\begin{equation}
S=2\int_0^{t_c}\!\kappa\,dz
=\frac{2\sqrt{2m_t}}{\hbar eF}\int_0^\Delta\!\sqrt{u\left(1-\frac{u}{E_g}\right)}\,du .
\end{equation}
With $E_g=5.6$ eV and $m_t=0.4m_e$, $S=8.1$ and the probability per attempt is $e^{-S}\simeq3\times10^{-4}$. At a rough attempt rate of $10^{13}$ s$^{-1}$ the crossing takes about $3\times10^{-10}$ s. Even if this is wrong by several powers of ten, equilibrium is reached quickly on a laboratory time scale in films near the threshold.

Thick films are different. Close to equilibrium the field is $E=\Delta/(et)$ instead of $F$, so the exponent grows in proportion to the thickness, $S=8.1\,N/N_c$. At twenty cells it is about 47, and the same attempt rate gives a crossing time above $10^7$ s. This time is exponentially sensitive to the inputs: $m_t=0.3m_e$ gives about $4\times10^4$ s and $m_t=0.5m_e$ about $5\times10^9$ s, while band filling, which keeps the field higher, would shorten the $0.4m_e$ value to roughly $2\times10^5$ s. In such films most of the charge can cross early, while the field is still strong. Only the last part of the transfer through a perfect film is slow.

\section{How firm is the number four?}

Equation (\ref{Nc}) is linear in $\epsilon_r$ and in $\Delta$. With the other inputs held fixed, $\epsilon_r=20$ gives $N_c=2.88$ and $\epsilon_r=28$ gives 4.03. The first conducting film would then have three or five cells. Changing $\Delta$ by $\pm0.3$ eV moves $N_c$ between 3.13 and 3.78, and four survives. The permittivity deserves the most suspicion: the field is about 2.5 times a rough breakdown strength of 10 MV/cm for a good thin oxide, and a linear response measured in weak fields need not hold there.

The parameters are rough typical values for this material pair. Experiments on films grown under common conditions do find conduction from about four cells, with Hall densities of roughly $10^{13}$ to $10^{14}$ cm$^{-2}$, so the estimate has the right size. That agreement does not establish the mechanism. Photoemission has found fields in thin films well below the value of $F$ derived here, which points to broken assumptions: real films can have oxygen vacancies, mixed cations at the interface and adsorbates on the surface. A surface vacancy shows how far the number can move. It supplies two electrons, each gaining $\gamma N$ by going to the interface. If making it costs $W$, with its electrons in the SrTiO$_3$ conduction band and no field in the film, vacancies form once $2\gamma N>W$, that is, beyond
\begin{equation}
N_v=\frac{W}{2\gamma}.
\end{equation}
This precedes the band-crossing threshold if $W<2\Delta=6.4$ eV. An illustrative cost of 5.0 eV gives $N_v=2.70$, so a three-cell film would already conduct if the vacancies could form and their electrons were mobile. The measured onset alone cannot tell the two routes apart. The numerical output below lists the material parameters and the main results.

\section*{Computed values}
\begin{verbatim}
In-plane lattice constant a = 0.3905 nm
Film cell height c = 0.375 nm
Film relative permittivity = 24
Threshold Delta = 3.2 eV
Built-in polarization P0 = 52.5 uC/cm2
Point-ion step, 4 cells, unscreened = 88.99 V
Plate formula for that step = 89.00 V
Step after half-electron transfer = 0.000 V
Screened internal field = 24.7 MV/cm
Energy rise per cell = 0.927 eV
Critical length = 1.294 nm
Critical thickness = 3.45 cells
First conducting film = 4 cells
Critical thickness if c = a: 3.31 cells
Critical thickness, permittivity 20: 2.88 cells
Critical thickness, permittivity 28: 4.03 cells
Critical thickness, threshold 2.9 eV: 3.13 cells
Critical thickness, threshold 3.5 eV: 3.78 cells
Simple transfer, 3 cells: 0.0000 electrons/cell
Simple transfer, 4 cells: 0.0685 electrons/cell
Simple transfer, 5 cells: 0.1548 electrons/cell
Simple transfer, 6 cells: 0.2124 electrons/cell
Simple transfer, 10 cells: 0.3274 electrons/cell
Simple transfer, 20 cells: 0.4137 electrons/cell
Full half-electron density = 3.28e+14 cm^-2
Simple density, 4 cells = 4.49e+13 cm^-2
In-plane electron mass = 0.7 electron masses
Surface hole mass = 1.0 electron masses
With band filling, 0 K, 4 cells: 0.0453 electrons/cell
With band filling, 300 K, 4 cells: 0.0455 electrons/cell
That 300 K density = 2.98e+13 cm^-2
Energy gap left at 3 cells = 0.419 eV
Thermal density, 3 cells, 300 K = 2.7e+09 cm^-2
SrTiO3 relative permittivity = 300
SrTiO3 mass along the normal = 7 electron masses
Field in SrTiO3 at the interface = 0.180 MV/cm
Triangular-well level = 0.028 eV
LaAlO3 band gap = 5.6 eV
Tunnelling mass = 0.4 electron masses
WKB exponent at critical length = 8.06
Tunnelling probability per attempt = 3.2e-04
Attempt rate = 1e+13 per s
Tunnelling time = 3.2e-10 s
Rough oxide breakdown field = 10 MV/cm
Internal field / breakdown field = 2.5
Break-even oxygen-vacancy cost = 6.4 eV
Onset for a chosen vacancy cost of 5.0 eV = 2.70 cells
\end{verbatim}
